# Pair creation by a photon in a constant crossed field

**Conventions.** We use $\hbar=c=1$, the metric $(+,-,-,-)$ and $\alpha=e^2/4\pi$. The electron has charge $-e$ and mass $m$. For a four-vector, $\hat p=\gamma^\mu p_\mu$ and $p^\pm=p^0\pm p^z$. With $n=(1,0,0,1)$ and $\varphi=n\cdot x=t-z$, the potential $\mathbf A=F\varphi\,\mathbf e_x$ gives the crossed field $\mathbf E=-F\mathbf e_x$, $\mathbf B=-F\mathbf e_y$.

A real photon of energy $\omega$ travels along $-z$, so $k^-=2\omega$ and $k^+=0$. Its polarisation $\epsilon$ is $\mathbf e_x$ (label $\parallel$, along the electric field) or $\mathbf e_y$ (label $\perp$). The background is kept to all orders and the coupling to the photon to first order. We define

$$\chi=\frac{eFk^-}{m^3}.$$

## 1. What the field does to a spinor

**Problem.** Solve the Dirac equation in this field.

**Solution.** The potential depends on $\varphi$ alone, so $p^-$ and the canonical momenta $p_x$ and $p_y\equiv q$ are conserved. The kinetic momentum along $x$ is

$$\kappa=p_x+eF\varphi=eF(\varphi-\varphi_0).$$

Let $P$ be the kinetic four-momentum at $\varphi$, let $p$ be its value at $\varphi_0$, and put $a=(0,\kappa,0,0)$. The mass shell fixes $P^+=(m^2+q^2+\kappa^2)/p^-$. Try the Volkov form

$$\psi=Lu_p\,e^{-iS},\qquad L=1+\frac{\hat a\hat n}{2p^-},$$

$$S=\tfrac12p^-(t+z)-p_xx-qy+\tfrac12\int P^+d\varphi .$$

The Dirac equation becomes $(\hat P-m+i\hat n\,\partial_\varphi)Lu_p=0$. The derivative term vanishes because $\hat n^2=0$ and $n\cdot a=0$. Anticommuting the matrices gives $\hat PL=L\hat p$, so what remains is the free equation $(\hat p-m)u_p=0$.

For a positron of momentum $p'$ with opposite transverse momenta, replace $a$ by $-a$, $u_p$ by $v_{p'}$ and $e^{-iS}$ by $e^{iS'}$. The spin sums are $\sum u\bar u=\hat p+m$ and $\sum v\bar v=\hat p'-m$.

## 2. The spin sum involves two different phases

**Problem.** Find the pair-creation vertex and sum its square over spins.

**Solution.** Integration over $t+z$, $x$ and $y$ conserves the minus and transverse momenta. Thus $p^-=sk^-$ and $p'^-=\bar sk^-$, with $0<s<1$ and $\bar s=1-s$, and the positron has transverse kinetic momentum $(-\kappa,-q)$. Put $\delta=1-2s$. The vertex is $\bar u_pV(\kappa)v_{p'}$, where

$$V=\Big(1+\frac{\hat n\hat a}{2sk^-}\Big)\hat\epsilon\Big(1-\frac{\hat a\hat n}{2\bar sk^-}\Big).$$

Since $n\cdot\epsilon=0$, the term quadratic in $a$ contains $\hat n^2$ and drops out:

$$V_\parallel=\hat\epsilon-\frac{\delta\,\kappa\,\hat n}{2s\bar sk^-},\qquad V_\perp=\hat\epsilon+\frac{\hat n\hat a\hat\epsilon}{2s\bar sk^-}.$$

The amplitude and its conjugate are integrated over $\varphi$ separately, so we need the trace at two values of $\kappa$:

$$N=\mathrm{tr}\big[(\hat p+m)V(\kappa_1)(\hat p'-m)\gamma^0V^\dagger(\kappa_2)\gamma^0\big].$$

Terms linear in $\kappa$ contain a single $\gamma^x$ and vanish. The constant term is $4[2(p\cdot\epsilon)(p'\cdot\epsilon)+p\cdot p'+m^2]$, with $p\cdot p'+m^2=(m^2+q^2)/2s\bar s$. The bilinear term follows from $\mathrm{tr}(\hat p\hat n\hat p'\hat n)=8s\bar s(k^-)^2$. Together,

$$N_\parallel=\frac{2}{s\bar s}\big(m^2+q^2+\delta^2\kappa_1\kappa_2\big),\qquad N_\perp=\frac{2}{s\bar s}\big(m^2+\delta^2q^2+\kappa_1\kappa_2\big).\tag{1}$$

## 3. Where the time comes from

**Problem.** Obtain a rate, although no delta function of energy is available to square.

**Solution.** The matrix element is $-ie(2\pi)^3\delta(\Delta p^-)\,\delta^2(\Delta\mathbf p_\perp)\,\mathcal M$, where $\Delta p$ is final minus initial momentum and

$$\mathcal M=\int d\varphi\;\bar u_pVv_{p'}\,e^{i\Phi},\qquad \Phi=\int_{\varphi_0}^{\varphi}\frac{m^2+q^2+\kappa^2}{2s\bar sk^-}\,d\varphi .$$

Each final particle has the phase space $dp^-d^2p_\perp/[(2\pi)^32p^-]$. Dividing by the norm of the photon state removes one set of delta functions and leaves $1/2k^-$. The probability is

$$\mathcal P=\frac{e^2}{8(2\pi)^3(k^-)^2}\int\frac{ds\,dq\,dp_x}{s\bar s}\sum|\mathcal M|^2 .$$

A change of $p_x$ moves the point $\varphi_0$ at which the pair forms and leaves $\sum|\mathcal M|^2$ unchanged. The $p_x$ integral therefore counts formation points along the ray: $|dp_x|=eF\,d\varphi_0=eF(k^-/\omega)\,dt$. The probability per unit time is

$$W=\frac{e^3F}{8(2\pi)^3k^-\omega}\int\frac{ds\,dq}{s\bar s}\sum|\mathcal M|^2 .\tag{2}$$

## 4. Why Airy functions appear

**Problem.** Do the integral over $\varphi$.

**Solution.** Because $\kappa$ is linear in $\varphi$, the phase is cubic. Put

$$\lambda=2\chi s\bar s,\qquad \kappa=m\lambda^{1/3}\xi,\qquad q=m\lambda^{1/3}w .$$

Then $\Phi=Y\xi+\xi^3/3$, with $Y=Y_0+w^2$ and $Y_0=\lambda^{-2/3}$. The Airy representation $\int e^{i\Phi}d\xi=2\pi\,\mathrm{Ai}(Y)$ and its derivative give

$$\int e^{i\Phi}d\varphi=\frac{2\pi m\lambda^{1/3}}{eF}\mathrm{Ai}(Y),\qquad \int\kappa\,e^{i\Phi}d\varphi=-i\,\frac{2\pi m^2\lambda^{2/3}}{eF}\mathrm{Ai}'(Y).$$

Insert (1) into (2):

$$\frac{dW_\parallel}{ds}=\frac{2\alpha m^2\chi}{\omega\lambda^{1/3}}\big(Y_0I_0+I_2+\delta^2J\big),\qquad \frac{dW_\perp}{ds}=\frac{2\alpha m^2\chi}{\omega\lambda^{1/3}}\big(Y_0I_0+\delta^2I_2+J\big).\tag{3}$$

Here $I_0$, $I_2$ and $J$ are the integrals of $\mathrm{Ai}^2(Y)$, $w^2\mathrm{Ai}^2(Y)$ and $\mathrm{Ai}'^2(Y)$ over all real $w$.

## 5. How the squares of Airy functions disappear

**Problem.** Evaluate the three integrals and find the rate for arbitrary $\chi$.

**Solution.** Write $\mathrm{Ai}^2$ as a double integral over $\xi$ and $\xi'$, with both contours slightly above the real axis. With $\sigma=\xi+\xi'$ and $\eta=\xi-\xi'$, the phase is $Y_0\sigma+\sigma^3/12+\sigma(w^2+\eta^2/4)$. The Gaussian integrals over $w$ and $\eta$, with the Jacobian $1/2$, give $i\pi/\sigma$. Hence

$$I_0=\frac{i}{4\pi}\int\frac{d\sigma}{\sigma}\,e^{i(Y_0\sigma+\sigma^3/12)}=\tfrac12\mathrm{Ai}_1(Z),$$

where

$$Z=2^{2/3}Y_0=(\chi s\bar s)^{-2/3},\qquad \mathrm{Ai}_1(Z)=\int_Z^\infty\mathrm{Ai}(u)\,du .$$

Integration by parts in $w$ gives $dI_2/dY_0=-I_0/2$, and $I_2$ vanishes at infinity. The Airy equation gives $(\mathrm{Ai}^2)''=2\mathrm{Ai}'^2+2Y\mathrm{Ai}^2$, so $J=\tfrac12d^2I_0/dY_0^2-Y_0I_0-I_2$. With all functions now taken at $Z$,

$$I_2=-2^{-8/3}\big(\mathrm{Ai}'+Z\,\mathrm{Ai}_1\big),\qquad J=-2^{-8/3}\big(3\mathrm{Ai}'+Z\,\mathrm{Ai}_1\big).$$

Using $1-\delta^2=4s\bar s$ in (3), we obtain the spectrum

$$\frac{dW_j}{ds}=\frac{\alpha m^2}{\omega}\Big[\mathrm{Ai}_1(Z)-\Big(\frac1{s\bar s}-c_j\Big)\frac{\mathrm{Ai}'(Z)}{Z}\Big],\qquad c_\parallel=3,\quad c_\perp=1 .\tag{4}$$

Integrating the first term by parts, with $s-\tfrac12$ as the antiderivative of 1, leaves a single quadrature:

$$W_j=\frac{\alpha m^2}{\omega}G_j(\chi),\qquad G_j=\int_0^1ds\Big[\frac{\delta^2Z\,\mathrm{Ai}(Z)}{3s\bar s}-\Big(\frac1{s\bar s}-c_j\Big)\frac{\mathrm{Ai}'(Z)}{Z}\Big].\tag{5}$$

The unpolarised quantities $W$ and $G$ are the means over the two polarisations and correspond to $c_j=2$. Since $\mathrm{Ai}'(Z)<0$ for positive $Z$, we have $W_\perp>W_\parallel$ at every $\chi>0$.

## 6. Where the ratio 1:2 comes from

**Problem.** Find the rates for $\chi\ll1$.

**Solution.** Now $Z\ge(4/\chi)^{2/3}$ is large for every $s$. To leading order the two functions in (4) coincide:

$$\mathrm{Ai}_1(Z)\simeq-\frac{\mathrm{Ai}'(Z)}{Z}\simeq\frac{e^{-\zeta}}{2\sqrt\pi\,Z^{3/4}},\qquad \zeta=\tfrac23Z^{3/2}=\frac{8}{3\chi(1-\delta^2)} .$$

The exponent confines $\delta$ to a range of order $\sqrt\chi$, so the pair shares $k^-$ nearly equally. At $s=1/2$ the bracket in (4) is this common function multiplied by $5-c_j$, which is 2 for $\parallel$ and 4 for $\perp$.

In Laplace's method we set $Z^{-3/4}=\sqrt\chi/2$ and use $\int ds\,e^{-8\delta^2/3\chi}=\tfrac12\sqrt{3\pi\chi/8}$. This gives

$$G_j\simeq g_j\,\chi\,e^{-8/(3\chi)},\qquad g_\parallel=\frac18\sqrt{\frac32},\qquad g_\perp=\frac14\sqrt{\frac32}.\tag{6}$$

Therefore

$$\boxed{W\simeq\frac3{16}\sqrt{\frac32}\;\frac{\alpha m^2\chi}{\omega}\,e^{-8/(3\chi)},\qquad W_\parallel:W_\perp=1:2\qquad(\chi\ll1).}$$

## 7. Where the ratio 2:3 comes from

**Problem.** Find the rates for $\chi\gg1$.

**Solution.** The term $\mathrm{Ai}_1$ in (4) is at most $1/3$, whereas the second term carries the growing factor $1/Z=(\chi s\bar s)^{2/3}$. At fixed $s$, $Z$ tends to zero. Since $\mathrm{Ai}'$ is bounded for $Z\ge0$ and $(s\bar s)^{-1/3}$ is integrable, dominated convergence lets us insert $\mathrm{Ai}'(0)=-1/[3^{1/3}\Gamma(1/3)]$ under the integral.

Two Euler beta integrals remain:

$$\int_0^1(s\bar s)^{-1/3}ds=\frac{\Gamma(2/3)^2}{\Gamma(4/3)},\qquad \int_0^1(s\bar s)^{2/3}ds=\frac17\,\frac{\Gamma(2/3)^2}{\Gamma(4/3)} .$$

Thus

$$G_j\simeq\Big(1-\frac{c_j}{7}\Big)C\chi^{2/3},\qquad C=3^{2/3}\,\frac{\Gamma(2/3)^2}{\Gamma(1/3)^2}.$$

The factors are $4/7$ for $\parallel$ and $6/7$ for $\perp$, so

$$\boxed{W\simeq\frac57\,C\,\frac{\alpha m^2\chi^{2/3}}{\omega},\qquad W_\parallel:W_\perp=2:3\qquad(\chi\gg1).}$$

The coefficient $5C/7$ equals 0.38.

## 8. When a magnetic field counts as crossed

**Problem.** A photon moves at an angle $\theta$ to a uniform magnetic field. Put $b=B/B_c$, with $B_c=m^2/e$. Identify $\chi$ and the two polarisations, and find how small $b$ must be when $\chi\ll1$.

**Solution.** A boost along $\mathbf B$ leaves the field unchanged and makes the photon move at right angles to it, with energy $\omega'=\omega\sin\theta$. Boost again, with velocity $\mathbf v$ along the photon's direction, until its energy is $m$. The magnetic and electric fields become $\mathbf B/\sqrt{1-v^2}$ and $\mathbf v\times\mathbf B/\sqrt{1-v^2}$.

Let $b\to0$ at fixed $b\omega'$. Then $v\to1$, the field becomes crossed, and $Fk^-=2B\omega'/(1+v)\to B\omega'$. Both $W\,dt$ and $dt/\omega$ are invariant along the ray, so $\omega W$ is invariant. In this limit (5) holds in the original frame, with

$$\chi=\frac{\omega}{m}\,b\sin\theta .\tag{7}$$

The boosted electric field points along $\mathbf k\times\mathbf B$. The mode $\parallel$ is therefore polarised normal to the plane of $\mathbf k$ and $\mathbf B$, and the more strongly absorbed mode $\perp$ is polarised in that plane.

To find the condition on $b$, work after the first boost. Take a pair with equal energies $rm=\omega'/2$, where $r=\chi/2b>1$, and no momentum along $\mathbf B$. Each particle has momentum $p_L=m\sqrt{r^2-1}$. In the Landau gauge the orbitals are oscillator functions with turning points at $p_L/eB$ from their centres, and momentum conservation puts the centres $2rm/eB$ apart.

The product of the two tails peaks midway. To exponential accuracy the WKB squared overlap is $e^{-X}$, with

$$X=\frac4{eB}\int_{p_L}^{rm}\sqrt{Q^2-p_L^2}\,dQ=\frac1b\Big[2r-(r^2-1)\ln\frac{r+1}{r-1}\Big].\tag{8}$$

For large $r$,

$$X=\frac8{3\chi}+\frac{32\,b^2}{15\,\chi^3}+\dots$$

The first term is the exponent of (6). The second is small when $b^2\ll\chi^3$.

## 9. GeV curvature photons in a pulsar field

**Problem.** Model the field as static, in flat space, with constant magnitude 10⁸ T and with concentric circular field lines of assumed radius $\rho$ = 100 km at the emission point. A curvature photon starts tangent to its field line and travels straight. Let each polarisation be absorbed independently, at the crossed-field rate for the local $\chi$. Find the distance at which the optical depth reaches 1 for photons of 1, 3 and 10 GeV. Compare with a photon crossing the field at right angles.

**Solution.** Here $B_c$ = 4.41 × 10⁹ T and $b$ = 0.0227. At emission $\theta=0$, so the rate vanishes. After a distance $\ell\ll\rho$ the field has turned away from the ray by $\sin\theta\simeq\ell/\rho$, and (7) gives $\chi=b\omega\ell/m\rho$. The ray stays in the plane of the field line, so each mode keeps its label.

With the small-$\chi$ rate (6), the optical depth is

$$\tau_j=\int_0^\ell W_j\,d\ell'=\Lambda g_j\int_0^\chi\chi'e^{-8/(3\chi')}d\chi'=\Lambda g_j\,\chi^2E_3\Big(\frac8{3\chi}\Big),\qquad \Lambda=\frac{\alpha m^3\rho}{b\,\omega^2}.$$

The last step substitutes $\chi'=\chi/u$ and uses $E_3(y)=\int_1^\infty u^{-3}e^{-yu}du$. At 1 GeV, $\Lambda$ = 2.18 × 10¹⁰. This large factor makes $\tau_j$ reach 1 while the exponential is still small. Solving $\tau_j=1$ gives the model's values:

| $\omega$ (GeV) | $\chi_\parallel$ | $\ell_\parallel$ (m) | $\chi_\perp$ | $\ell_\perp$ (m) |
|---|---|---|---|---|
| 1 | 0.172 | 388 | 0.166 | 374 |
| 3 | 0.195 | 147 | 0.187 | 141 |
| 10 | 0.228 | 51.4 | 0.218 | 49.1 |

Every entry has $\ell/\rho<1/100$ and $\chi<1/4$. In the last row, where $\chi$ is largest, the full rate (5) is 0.981 times the limiting form (6) for $\parallel$, and 0.959 times it for $\perp$.

At the smallest $\chi$ in the table, (8) exceeds $8/(3\chi)$ by $\Delta X$ = 0.25. To first order this is offset by raising $\chi$, and hence $\ell$, by the fraction $3\chi\,\Delta X/8$, which is 1.5 percent.

A photon of 1 GeV at right angles to the same field has $\chi$ = 44.3. Equation (5) gives $G$ = 4.06, compared with 4.76 from the large-$\chi$ form. The unpolarised rate then corresponds to a length $1/W$ = 25.5 nm.

The curvature photon of the same energy travels hundreds of metres, because the field must first turn through an angle of about 0.0037 rad. The steep exponential also compresses the effect of polarisation: the mode polarised in the plane of the field line is absorbed at twice the rate of the other, and its conversion length is shorter by 3.6 percent.